**Maxwell compression of an anodic alumina film**

The program tests the result $p=\tfrac12\varepsilon_0\varepsilon_rE^2$ for the compression of a film of relative permittivity $\varepsilon_r$ in a normal field $E=V/d$, where $V$ is the voltage and $d$ the thickness. For $\varepsilon_r=9$ and $E=0.8$ V/nm, the output gives 25.50 MPa. The program asserts that this formula agrees with numerical virtual work at fixed charge and at fixed voltage, and with the force on a smeared layer of electrode charge. It also asserts that leaving out the work of the source reverses the sign of the force. Minimizing the elastic and electrical energy of a laterally clamped film gives an elastic stress of −25.51 MPa through the thickness and a total in-plane stress of −33.56 MPa; both are asserted to agree with the small-strain formulas within one part in a thousand. Further assertions cover the pressure with a density-dependent permittivity and the field of electromechanical collapse. The output shows that a Clausius–Mossotti estimate of electrostriction would add 83.1 MPa, so the 25 MPa is the Maxwell part of the stress.

## Check in Python

```python
"""Maxwell compression of an anodic alumina film between two conductors.

Result under test: p = (1/2) eps0 eps_r E^2, about 25 MPa for
E = 0.8 V/nm and eps_r = 9, with strain-independent permittivity.
Symbols: V voltage, d thickness, E = V/d field, q free charge per area,
eps = eps0*eps_r, M uniaxial elastic modulus, nu Poisson ratio.
Internal units are SI. Compression p is counted positive;
elastic stresses are counted positive in tension.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar

# Inputs: rough values typical of a barrier film on aluminium
eps_r = 9.0
voltage = 80.0
thickness = 100e-9
young = 150e9
nu = 0.24
trapped_density = 1e23      # elementary charges per m^3
interface_loss = 1.0        # volts dropped outside the oxide

eps = epsilon_0 * eps_r
field = voltage / thickness
charge = eps * field
pressure = 0.5 * eps * field**2


def slope(function, x, step):
    """Central-difference derivative."""
    return (function(x + step) - function(x - step)) / (2 * step)


# Fixed charge: work of charging, integrated from zero charge
def charging_work(d):
    return quad(lambda s: s * d / eps, 0.0, charge)[0]


step_d = 1e-4 * thickness
p_fixed_charge = slope(charging_work, thickness, step_d)
assert abs(p_fixed_charge / pressure - 1) < 1e-6


# Fixed voltage: field energy integrated over the film, and source work
def field_energy(d):
    return quad(lambda s: 0.5 * eps * (voltage / d)**2 * d, 0.0, 1.0)[0]


def charge_at_voltage(d):
    return eps * voltage / d


energy_slope = slope(field_energy, thickness, step_d)
source_slope = voltage * slope(charge_at_voltage, thickness, step_d)
p_fixed_voltage = energy_slope - source_slope
p_without_source = energy_slope
assert abs(p_fixed_voltage / pressure - 1) < 1e-6
assert p_without_source < 0     # omitting the source reverses the sign
assert abs(source_slope / energy_slope - 2) < 1e-6

# Direct force on a smeared electrode charge layer, from Gauss's law
z = np.linspace(0.0, 1e-9, 20001)
profile = z * np.sin(np.pi * z / z[-1])**2      # deliberately lopsided
rho = charge * profile / trapezoid(profile, z)
layer_field = cumulative_trapezoid(rho, z, initial=0.0) / eps
p_layer = trapezoid(rho * layer_field, z)
assert abs(layer_field[-1] / field - 1) < 1e-6
assert abs(p_layer / pressure - 1) < 1e-5

# Elastic equilibrium at fixed voltage, film clamped sideways
lame = young * nu / ((1 + nu) * (1 - 2 * nu))
shear = young / (2 * (1 + nu))
modulus = lame + 2 * shear


def total_energy(strain_z, strain_x):
    """Elastic energy plus field and source energy, per initial volume."""
    elastic = 0.5 * lame * (strain_z + strain_x)**2
    elastic += shear * (strain_z**2 + strain_x**2)
    electric = -0.5 * eps * field**2 * (1 + strain_x) / (1 + strain_z)
    return elastic + electric


def thickness_force(strain_z):
    return slope(lambda s: total_energy(s, 0.0), strain_z, 1e-4)


strain = brentq(thickness_force, -0.01, 0.01, xtol=1e-14)
elastic_stress = modulus * strain
inplane_total = slope(lambda s: total_energy(strain, s), 0.0, 1e-4)
# Tolerance 1e-3 covers the finite strain, which is of order 1e-4
assert strain < 0
assert abs(elastic_stress / (-pressure) - 1) < 1e-3
assert abs(inplane_total / (-pressure / (1 - nu)) - 1) < 1e-3

# Electrostriction: permittivity follows density at fixed polarizability
cm_ratio = (eps_r - 1) / (eps_r + 2)


def coenergy_with_density(d):
    y = cm_ratio * thickness / d
    permittivity = (1 + 2 * y) / (1 - y)
    return 0.5 * epsilon_0 * permittivity * voltage**2 / d


p_with_density = -slope(coenergy_with_density, thickness, step_d)
density_slope = (eps_r - 1) * (eps_r + 2) / 3
p_density_formula = 0.5 * epsilon_0 * field**2 * (eps_r + density_slope)
assert abs(p_with_density / p_density_formula - 1) < 1e-5


# Electromechanical collapse: largest voltage with an equilibrium
def nominal_field(ratio):
    return ratio * np.sqrt(2 * modulus * np.log(1 / ratio) / eps)


best = minimize_scalar(lambda r: -nominal_field(r) / 1e9,
                       bounds=(0.05, 0.999), method="bounded")
collapse_field = -best.fun * 1e9
collapse_formula = np.exp(-0.5) * np.sqrt(modulus / eps)
assert abs(collapse_field / collapse_formula - 1) < 1e-6
assert collapse_field > 10 * field

# Smaller effects for the same film
field_change = elementary_charge * trapped_density * thickness / eps
high = 0.5 * eps * (field + field_change / 2)**2
low = 0.5 * eps * (field - field_change / 2)**2
p_loss = 0.5 * eps * ((voltage - interface_loss) / thickness)**2
p_eps8 = 0.5 * epsilon_0 * 8 * field**2
p_eps10 = 0.5 * epsilon_0 * 10 * field**2

# The claim itself: about 25 MPa
assert abs(p_fixed_charge / 1e6 - 25) < 1.0

print(f"relative permittivity: {eps_r:.0f}")
print(f"voltage: {voltage:.0f} V")
print(f"film thickness: {thickness * 1e9:.0f} nm")
print(f"field: {field / 1e9:.2f} V/nm = {field / 1e8:.1f} MV/cm")
print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"free charge per area: {charge * 100:.3f} uC/cm2")
print(f"charging work per area: {charging_work(thickness):.3f} J/m2")
print(f"Maxwell pressure, formula: {pressure / 1e6:.2f} MPa")
print(f"pressure, fixed charge: {p_fixed_charge / 1e6:.2f} MPa")
print(f"pressure, fixed voltage: {p_fixed_voltage / 1e6:.2f} MPa")
print(f"same, source left out: {p_without_source / 1e6:.2f} MPa")
print(f"source work / field energy change: "
      f"{source_slope / energy_slope:.3f}")
print(f"pressure, smeared charge layer: {p_layer / 1e6:.2f} MPa")
print(f"Young's modulus (rough): {young / 1e9:.0f} GPa")
print(f"Poisson ratio (rough): {nu:.2f}")
print(f"uniaxial modulus: {modulus / 1e9:.1f} GPa")
print(f"thickness strain: {strain:.3e}")
print(f"thickness change: {strain * thickness * 1e9:.4f} nm")
print(f"elastic stress through film: {elastic_stress / 1e6:.2f} MPa")
print(f"total in-plane stress: {inplane_total / 1e6:.2f} MPa")
print(f"Clausius-Mossotti d eps_r/d ln n: {density_slope:.2f}")
print(f"pressure with that slope: {p_with_density / 1e6:.1f} MPa")
print(f"electrostrictive part: "
      f"{(p_with_density - pressure) / 1e6:.1f} MPa")
print(f"collapse field: {collapse_field / 1e9:.1f} V/nm")
print(f"collapse field / working field: {collapse_field / field:.1f}")
print(f"trapped charge density: {trapped_density / 1e6:.1e} cm^-3")
print(f"field change across film: {100 * field_change / field:.2f} %")
print(f"pressure spread across film: {(high - low) / 1e6:.2f} MPa")
print(f"interface voltage loss: {interface_loss:.1f} V")
print(f"pressure after that loss: {p_loss / 1e6:.2f} MPa")
print(f"pressure for eps_r = 8: {p_eps8 / 1e6:.2f} MPa")
print(f"pressure for eps_r = 10: {p_eps10 / 1e6:.2f} MPa")
print("all good")
```

Output:

```
relative permittivity: 9
voltage: 80 V
film thickness: 100 nm
field: 0.80 V/nm = 8.0 MV/cm
vacuum permittivity: 8.8542e-12 F/m
free charge per area: 6.375 uC/cm2
charging work per area: 2.550 J/m2
Maxwell pressure, formula: 25.50 MPa
pressure, fixed charge: 25.50 MPa
pressure, fixed voltage: 25.50 MPa
same, source left out: -25.50 MPa
source work / field energy change: 2.000
pressure, smeared charge layer: 25.50 MPa
Young's modulus (rough): 150 GPa
Poisson ratio (rough): 0.24
uniaxial modulus: 176.8 GPa
thickness strain: -1.443e-04
thickness change: -0.0144 nm
elastic stress through film: -25.51 MPa
total in-plane stress: -33.56 MPa
Clausius-Mossotti d eps_r/d ln n: 29.33
pressure with that slope: 108.6 MPa
electrostrictive part: 83.1 MPa
collapse field: 28.6 V/nm
collapse field / working field: 35.7
trapped charge density: 1.0e+17 cm^-3
field change across film: 2.51 %
pressure spread across film: 1.28 MPa
interface voltage loss: 1.0 V
pressure after that loss: 24.87 MPa
pressure for eps_r = 8: 22.67 MPa
pressure for eps_r = 10: 28.33 MPa
all good
```
